# Detecting dopant clusters in atom-probe data by label shuffling within slices: test program

```python
"""Dopant clustering in atom-probe data by depth-sliced label shuffling.

Result under test: if ions are lost independently, and the mean dopant fraction
and the dopant/host ratio of detection efficiencies are constant within a depth
slice, shuffling labels inside slices gives a valid test for clustering, and
    (observed - shuffled mean number of dopant neighbours) / dopant efficiency
estimates the true mean number of cluster companions per dopant.

Symbols: G(r) = fraction of dopants with another dopant within r;
W = mean number of dopant neighbours within REACH; surplus = largest excess of
G(r) over the mean curve of all labelings. Lengths are in nm.
"""
import itertools
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.spatial import cKDTree

rng = np.random.default_rng(20240611)

# ---------- specimen and implant (rough values for a few-keV boron implant)
CELL = physical_constants["lattice parameter of silicon"][0] * 1e9
CELLS = (22, 22, 74)
PEAK_FRACTION, PEAK_DEPTH, STRAGGLE = 0.01, 14.0, 8.0
CLUSTER_SIZE, CLUSTERED = 5, 0.20
EFF_DOPANT, EFF_HOST = 0.40, 0.50
REACH = 1.2
RADII = np.arange(0.25, 1.201, 0.05)
SLICES = 20
ALPHA = 0.05

basis = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0],
                  [1, 1, 1], [1, 3, 3], [3, 1, 3], [3, 3, 1]]) / 4
cells = np.stack(np.meshgrid(*[np.arange(c) for c in CELLS], indexing="ij"), -1)
sites = CELL * (cells.reshape(-1, 1, 3) + basis).reshape(-1, 3)
sites = sites[np.argsort(sites[:, 2], kind="stable")]
size = CELL * np.array(CELLS)
site_fraction = PEAK_FRACTION * np.exp(
    -0.5 * ((sites[:, 2] - PEAK_DEPTH) / STRAGGLE) ** 2)
cumulative = np.cumsum(site_fraction)
lattice_tree = cKDTree(sites, balanced_tree=False)


def make_sample(clustered, eff_dopant=EFF_DOPANT, eff_host=EFF_HOST,
                dopant_map=1.0, host_map=1.0):
    """Detected positions (sorted by depth), labels, true companions per dopant."""
    total = len(sites)
    dopant = rng.random(total, dtype=np.float32) < (1 - clustered) * site_fraction
    number = rng.poisson(clustered * cumulative[-1] / CLUSTER_SIZE)
    if number:
        centres = np.searchsorted(cumulative, rng.random(number) * cumulative[-1])
        # a site with its first three neighbour shells: 1 + 4 + 12 + 12 = 29
        shells = lattice_tree.query(sites[centres], k=29)[1]
        dopant[rng.permuted(shells, axis=1)[:, :CLUSTER_SIZE]] = True
    companions = number * CLUSTER_SIZE * (CLUSTER_SIZE - 1) / dopant.sum()
    chance = np.where(dopant, eff_dopant * dopant_map, eff_host * host_map)
    seen = rng.random(total, dtype=np.float32) < chance
    return sites[seen], dopant[seen], companions


def neighbour_summary(points):
    """Curve G(r) and mean neighbour number W of a set of dopants."""
    pairs = cKDTree(points).query_pairs(REACH, output_type="ndarray")
    gaps = np.linalg.norm(points[pairs[:, 0]] - points[pairs[:, 1]], axis=1)
    nearest = np.full(len(points), np.inf)
    np.minimum.at(nearest, pairs.ravel(), np.repeat(gaps, 2))
    curve = np.searchsorted(np.sort(nearest), RADII, side="right") / len(points)
    return curve, 2 * len(pairs) / len(points)


def label_test(points, dopant, slices=SLICES, shuffles=19):
    """Rank test with labels shuffled inside depth slices."""
    bounds = np.searchsorted(points[:, 2], np.linspace(0, size[2], slices + 1))
    bounds[0], bounds[-1] = 0, len(points)
    running = np.concatenate([[0], np.cumsum(dopant)])
    counts = np.diff(running[bounds])
    results = [neighbour_summary(points[dopant])]
    for _ in range(shuffles):
        chosen = [lo + rng.choice(hi - lo, k, replace=False, shuffle=False)
                  for lo, hi, k in zip(bounds[:-1], bounds[1:], counts) if k]
        results.append(neighbour_summary(points[np.concatenate(chosen)]))
    curves = np.array([r[0] for r in results])
    means = np.array([r[1] for r in results])
    above = curves - curves.mean(axis=0)
    surplus = above.max(axis=1)
    return {"p": np.mean(surplus >= surplus[0] - 1e-12), "surplus": surplus,
            "radius": RADII[above[0].argmax()], "means": means,
            "excess": means[0] - means[1:].mean(), "curves": curves}


def alarm(result):
    return result["p"] <= ALPHA + 1e-9


# ---------- shuffled means: closed formulas against full enumeration
atoms = rng.random((9, 3))
stratum = np.array([0] * 5 + [1] * 4)
N_s, n_s = [5, 4], [2, 2]
near = np.linalg.norm(atoms[:, None] - atoms[None], axis=2) < 0.5
np.fill_diagonal(near, False)
isolated, linked = [], []
for first in itertools.combinations(range(5), 2):
    for second in itertools.combinations(range(5, 9), 2):
        block = near[np.ix_(first + second, first + second)]
        isolated.append(np.sum(~block.any(axis=1)))
        linked.append(block.sum())
isolated_formula = linked_formula = 0.0
for i in range(9):
    s = stratum[i]
    term = n_s[s] / N_s[s]
    for t in (0, 1):
        own = int(s == t)
        m = int(near[i, stratum == t].sum())
        term *= (math.comb(N_s[t] - own - m, n_s[t] - own)
                 / math.comb(N_s[t] - own, n_s[t] - own))
        linked_formula += m * n_s[s] / N_s[s] * (n_s[t] - own) / (N_s[t] - own)
    isolated_formula += term
assert near.any()
assert abs(np.mean(isolated) - isolated_formula) < 1e-12
assert abs(np.mean(linked) - linked_formula) < 1e-12

# ---------- nearest neighbours after random loss: formula against thinning
full_points, full_label, _ = make_sample(CLUSTERED, 1.0, 1.0)
full_dopants = full_points[full_label]
THIN_RADIUS = 0.6
close = cKDTree(full_dopants).query_pairs(THIN_RADIUS, output_type="ndarray")
neighbours = np.bincount(close.ravel(), minlength=len(full_dopants))
alone_full = np.mean(neighbours == 0)
alone_formula = np.mean((1 - EFF_DOPANT) ** neighbours)
alone_count = kept_count = 0
for _ in range(400):
    kept = rng.random(len(full_dopants)) < EFF_DOPANT
    both = close[kept[close[:, 0]] & kept[close[:, 1]]]
    accompanied = np.zeros(len(kept), bool)
    accompanied[both.ravel()] = True
    alone_count += np.sum(kept & ~accompanied)
    kept_count += kept.sum()
alone_thinned = alone_count / kept_count
assert abs(alone_thinned - alone_formula) < 0.006
assert abs(alone_full - alone_formula) > 0.02

# ---------- false alarms without any clusters
half_field = np.where(sites[:, 0] < size[0] / 2, 0.2, 1.0)
NULL_SETS = 160
rate_sliced = np.mean([alarm(label_test(*make_sample(
    0.0, dopant_map=half_field, host_map=half_field)[:2]))
    for _ in range(NULL_SETS)])
rate_global = np.mean([alarm(label_test(*make_sample(0.0)[:2], slices=1))
                       for _ in range(30)])
rate_species = np.mean([alarm(label_test(*make_sample(
    0.0, dopant_map=half_field)[:2])) for _ in range(30)])
# four standard errors of a binomial rate
assert rate_sliced < ALPHA + 4 * math.sqrt(ALPHA * (1 - ALPHA) / NULL_SETS)
assert rate_global > 0.5
assert rate_species > 0.2

# ---------- many clustered specimens, and effects outside the model
BACKGROUND, PILE_LOSS, PILE_RANGE = 0.20, 0.30, 0.50
BLUR = np.array([0.3, 0.3, 0.1])
SETS, VARIANTS = 48, 24
excess, truth, power_main, gap_main = [], [], [], []
with_background, with_pileup, with_blur, gap_blur = [], [], [], []
seen_dopants = seen_atoms = 0
for trial in range(SETS):
    points, label, companions = make_sample(CLUSTERED)
    result = label_test(points, label)
    excess.append(result["excess"])
    truth.append(companions)
    power_main.append(alarm(result))
    gap_main.append(result["surplus"][0])
    seen_dopants += label.sum()
    seen_atoms += len(label)
    if trial >= VARIANTS:
        continue
    # host atoms wrongly labelled as dopants
    false_number = round(label.sum() * BACKGROUND / (1 - BACKGROUND))
    relabelled = label.copy()
    relabelled[rng.choice(np.flatnonzero(~label), false_number,
                          replace=False)] = True
    with_background.append(label_test(points, relabelled)["excess"])
    # one member of a close dopant pair lost in the detector
    index = np.flatnonzero(label)
    pairs = cKDTree(points[index]).query_pairs(PILE_RANGE, output_type="ndarray")
    lost = index[pairs[rng.random(len(pairs)) < PILE_LOSS, 1]]
    keep = np.ones(len(points), bool)
    keep[lost] = False
    with_pileup.append(label_test(points[keep], label[keep])["excess"])
    # limited spatial resolution
    moved = points + rng.normal(size=points.shape) * BLUR
    order = np.argsort(moved[:, 2])
    blurred = label_test(moved[order], label[order])
    with_blur.append(blurred["excess"])
    gap_blur.append(blurred["surplus"][0])

excess, truth = np.array(excess), np.array(truth)
estimate = excess / EFF_DOPANT
deviation = estimate - truth
error = deviation.std(ddof=1) / math.sqrt(SETS)
slice_bias = 4 / 3 * math.pi * REACH ** 3 / (np.prod(size) / SLICES)
# sampling error plus a bound on the downward bias from reshuffled companions
assert abs(deviation.mean()) < 4 * error + slice_bias * truth.mean()

true_fraction = site_fraction.mean()
expected_fraction = true_fraction * EFF_DOPANT / (
    true_fraction * EFF_DOPANT + (1 - true_fraction) * EFF_HOST)
seen_fraction = seen_dopants / seen_atoms
assert abs(seen_fraction / expected_fraction - 1) < 0.04

base = excess[:VARIANTS]
difference = np.array(with_background) - (1 - BACKGROUND) * base
assert abs(difference.mean()) < 4.5 * difference.std(ddof=1) / math.sqrt(VARIANTS)
assert np.mean(with_pileup) < base.mean()
assert np.mean(gap_blur) < np.mean(gap_main[:VARIANTS])

# ---------- power at low dopant efficiency
LOW = (0.05, 0.10)
power_low = [np.mean([alarm(label_test(*make_sample(CLUSTERED, eff)[:2]))
                      for _ in range(40)]) for eff in LOW]
assert power_low[0] < np.mean(power_main)

# ---------- one specimen analysed in full
points, label, companions = make_sample(CLUSTERED)
SHUFFLES = 999
example = label_test(points, label, shuffles=SHUFFLES)
at = int(np.argmin(abs(RADII - example["radius"])))
assert example["p"] <= 0.01

# ---------- report
print(f"silicon lattice parameter: {CELL:.4f} nm")
print(f"specimen: {size[0]:.2f} x {size[1]:.2f} x {size[2]:.2f} nm")
print(f"lattice sites: {len(sites)}")
print(f"peak boron fraction: {100 * PEAK_FRACTION:.1f} at.%")
print(f"peak depth, straggle: {PEAK_DEPTH:.0f} nm, {STRAGGLE:.0f} nm")
print(f"boron dose in specimen: {cumulative[-1]/size[0]/size[1]*1e14:.2e} cm^-2")
print(f"cluster size, clustered share: {CLUSTER_SIZE}, {CLUSTERED:.2f}")
print(f"efficiency boron, silicon: {EFF_DOPANT:.2f}, {EFF_HOST:.2f}")
print(f"depth slices, thickness: {SLICES}, {size[2] / SLICES:.2f} nm")
print(f"neighbour reach R: {REACH:.1f} nm")
print("-- formula checks")
print(f"isolated dopants, enumeration: {np.mean(isolated):.6f}")
print(f"isolated dopants, formula: {isolated_formula:.6f}")
print(f"ordered close pairs, enumeration: {np.mean(linked):.6f}")
print(f"ordered close pairs, formula: {linked_formula:.6f}")
print(f"no neighbour in {THIN_RADIUS} nm, all boron seen: {alone_full:.4f}")
print(f"same after loss, formula: {alone_formula:.4f}")
print(f"same after loss, simulated: {alone_thinned:.4f}")
print(f"mean boron fraction, true: {100 * true_fraction:.4f} at.%")
print(f"mean boron fraction, expected seen: {100 * expected_fraction:.4f} at.%")
print(f"mean boron fraction, simulated seen: {100 * seen_fraction:.4f} at.%")
print("-- false alarms at nominal rate 0.05, no clusters")
print(f"sliced, common half-field defect ({NULL_SETS} sets): {rate_sliced:.3f}")
print(f"whole-volume shuffling (30 sets): {rate_global:.3f}")
print(f"sliced, boron-only half-field defect (30 sets): {rate_species:.3f}")
print("-- one specimen")
print(f"detected atoms, detected boron: {len(label)}, {label.sum()}")
print(f"shuffles, p-value: {SHUFFLES}, {example['p']:.4f}")
print(f"largest surplus of G: {example['surplus'][0]:.4f}")
print(f"95% point of shuffled surplus: "
      f"{np.quantile(example['surplus'][1:], 0.95):.4f}")
print(f"distance of largest surplus: {example['radius']:.2f} nm")
print(f"G there, observed: {example['curves'][0, at]:.4f}")
print(f"G there, shuffled mean: {example['curves'][1:, at].mean():.4f}")
print(f"W observed: {example['means'][0]:.4f}")
print(f"W shuffled mean, st. dev.: {example['means'][1:].mean():.4f}, "
      f"{example['means'][1:].std(ddof=1):.4f}")
print(f"excess neighbours, raw: {example['excess']:.4f}")
print(f"companions, corrected: {example['excess'] / EFF_DOPANT:.3f}")
print(f"companions, if silicon efficiency used: {example['excess']/EFF_HOST:.3f}")
print(f"companions, true in this specimen: {companions:.3f}")
print(f"-- {SETS} specimens")
print(f"nominal companions: {CLUSTERED * (CLUSTER_SIZE - 1):.3f}")
print(f"companions, mean true: {truth.mean():.3f}")
print(f"companions, mean estimate: {estimate.mean():.3f}")
print(f"error of one estimate, st. dev.: {deviation.std(ddof=1):.3f}")
print(f"standard error of mean deviation: {error:.3f}")
print(f"bound on bias from reshuffled companions: {100 * slice_bias:.2f} %")
print(f"power at boron efficiency {EFF_DOPANT:.2f}: {np.mean(power_main):.3f}")
for eff, power in zip(LOW, power_low):
    print(f"power at boron efficiency {eff:.2f} (40 sets): {power:.3f}")
print(f"-- neglected effects, {VARIANTS} specimens, excess relative to ideal")
print(f"background share {BACKGROUND:.2f}: {np.mean(with_background)/base.mean():.3f}")
print(f"pile-up loss {PILE_LOSS:.2f} per pair within {PILE_RANGE:.1f} nm: "
      f"{np.mean(with_pileup) / base.mean():.3f}")
print(f"blur {BLUR[0]} nm lateral, {BLUR[2]} nm depth: "
      f"{np.mean(with_blur) / base.mean():.3f}")
print(f"surplus of G, blurred over ideal: "
      f"{np.mean(gap_blur) / np.mean(gap_main[:VARIANTS]):.3f}")
print("no test failed")
```

Output:

```
silicon lattice parameter: 0.5431 nm
specimen: 11.95 x 11.95 x 40.19 nm
lattice sites: 286528
peak boron fraction: 1.0 at.%
peak depth, straggle: 14 nm, 8 nm
boron dose in specimen: 9.62e+14 cm^-2
cluster size, clustered share: 5, 0.20
efficiency boron, silicon: 0.40, 0.50
depth slices, thickness: 20, 2.01 nm
neighbour reach R: 1.2 nm
-- formula checks
isolated dopants, enumeration: 1.100000
isolated dopants, formula: 1.100000
ordered close pairs, enumeration: 5.400000
ordered close pairs, formula: 5.400000
no neighbour in 0.6 nm, all boron seen: 0.6354
same after loss, formula: 0.7862
same after loss, simulated: 0.7848
mean boron fraction, true: 0.4791 at.%
mean boron fraction, expected seen: 0.3836 at.%
mean boron fraction, simulated seen: 0.3884 at.%
-- false alarms at nominal rate 0.05, no clusters
sliced, common half-field defect (160 sets): 0.062
whole-volume shuffling (30 sets): 1.000
sliced, boron-only half-field defect (30 sets): 0.700
-- one specimen
detected atoms, detected boron: 143179, 554
shuffles, p-value: 999, 0.0010
largest surplus of G: 0.1471
95% point of shuffled surplus: 0.0521
distance of largest surplus: 0.80 nm
G there, observed: 0.3845
G there, shuffled mean: 0.2372
W observed: 1.1841
W shuffled mean, st. dev.: 0.9838, 0.0610
excess neighbours, raw: 0.2003
companions, corrected: 0.501
companions, if silicon efficiency used: 0.401
companions, true in this specimen: 0.710
-- 48 specimens
nominal companions: 0.800
companions, mean true: 0.817
companions, mean estimate: 0.876
error of one estimate, st. dev.: 0.169
standard error of mean deviation: 0.024
bound on bias from reshuffled companions: 2.52 %
power at boron efficiency 0.40: 1.000
power at boron efficiency 0.05 (40 sets): 0.100
power at boron efficiency 0.10 (40 sets): 0.450
-- neglected effects, 24 specimens, excess relative to ideal
background share 0.20: 0.793
pile-up loss 0.30 per pair within 0.5 nm: 0.636
blur 0.3 nm lateral, 0.1 nm depth: 0.955
surplus of G, blurred over ideal: 0.765
no test failed
```
